# Why hafnium backscatters ions more strongly than silicon: verification in Python

```python
"""
Result under test: for equal ion, energy and angle, the Rutherford cross
section per atom scales as Z2^2, so Hf/Si = (72/14)^2, about 26.4.
Symbols: Z1, Z2 nuclear charges of ion and target; E ion energy (keV);
D = Z1 Z2 e^2/(4 pi eps0 E) (fm); b impact parameter (fm);
x = ion mass / target mass; theta laboratory scattering angle.
A fixed target has x = 0. Cross sections are in barn/sr (1 barn = 100 fm^2).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import eval_legendre, loggamma
from pyscf import gto, scf

COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e12   # keV fm
HBARC = const.hbar * const.c / const.e * 1e12                # keV fm
BOHR = const.physical_constants["Bohr radius"][0] * 1e15     # fm
HARTREE = const.physical_constants["Hartree energy in eV"][0] / 1e3  # keV
ION_REST = const.physical_constants[
    "alpha particle mass energy equivalent in MeV"][0] * 1e3  # keV
ION_MASS = const.physical_constants["alpha particle mass"][0] / const.atomic_mass

Z1 = 2
CHARGE = {"Hf": 72, "Si": 14}
MASS = {"Hf": 178.49, "Si": 28.085}    # u, natural isotope mixture
ENERGY = 2000.0                        # keV
THETA = math.radians(170.0)


def head_on_distance(z2, energy):
    return Z1 * z2 * COULOMB / energy


def rutherford(z2, energy, theta):
    """Fixed-target formula, barn/sr."""
    return head_on_distance(z2, energy)**2 / 16 / math.sin(theta / 2)**4 / 100


def cm_angle(x, theta):
    return theta + math.asin(x * math.sin(theta))


def recoil_factor(x, theta):
    """Laboratory cross section with recoil over fixed-target value."""
    big = cm_angle(x, theta)
    solid = (1 + x*x + 2*x*math.cos(big))**1.5 / (1 + x*math.cos(big))
    return (1 + x)**2 * solid * (math.sin(theta/2) / math.sin(big/2))**4


def energy_fraction(x, theta):
    return (1 + x*x + 2*x*math.cos(cm_angle(x, theta))) / (1 + x)**2


def trajectory(b, distance, x=0.0, screen=math.inf):
    """Newton's equations for ion and target; initial ion speed is 1.
    The independent variable s obeys dt = r ds, which resolves the collision.
    Returns laboratory angle and retained fraction of the ion energy."""
    start = 1e7

    def rhs(s, y):
        dx, dy = y[0] - y[4], y[1] - y[5]
        r = math.hypot(dx, dy)
        u = r / screen
        push = 0.5 * distance / r**2 * math.exp(-u) * (1 + u)
        ax, ay = push * dx, push * dy          # acceleration times r
        return [r*y[2], r*y[3], ax, ay, r*y[6], r*y[7], -x*ax, -x*ay]

    def far_away(s, y):
        return math.hypot(y[0] - y[4], y[1] - y[5]) - 0.99 * start
    far_away.terminal = True
    far_away.direction = 1
    sol = solve_ivp(rhs, (0, 80), [-start, b, 1, 0, 0, 0, 0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-12, events=far_away)
    assert sol.status == 1
    vx, vy = sol.y[2, -1], sol.y[3, -1]
    return math.atan2(vy, vx), vx*vx + vy*vy


def simulated(distance, theta, x=0.0, screen=math.inf):
    """Cross section (barn/sr) from its definition, and energy fraction."""
    b = brentq(lambda q: trajectory(q, distance, x, screen)[0] - theta,
               0.005 * distance, 2 * distance, xtol=1e-8, rtol=1e-10)
    h = 0.01 * b
    slope = (trajectory(b + h, distance, x, screen)[0]
             - trajectory(b - h, distance, x, screen)[0]) / (2 * h)
    return (b / math.sin(theta) / abs(slope) / 100,
            trajectory(b, distance, x, screen)[1])


def quantum_cross_section(z2, energy, theta):
    """Coulomb partial-wave sum, made convergent by (1-cos theta)^3."""
    k = math.sqrt(2 * ION_REST * energy) / HBARC
    eta = Z1 * z2 * COULOMB * k / (2 * energy)
    l = np.arange(2500)
    a = (2*l + 1) * np.exp(2j * np.imag(loggamma(l + 1 + 1j*eta))) / (2j * k)
    for _ in range(3):
        n = np.arange(len(a) - 1)
        below = np.concatenate(([0], a[:-2]))
        a = a[:-1] - (n + 1)/(2*n + 3)*a[1:] - n/(2*n - 1)*below
    c = math.cos(theta)
    f = np.sum(a * eval_legendre(np.arange(len(a)), c)) / (1 - c)**3
    return abs(f)**2 / 100


def thomas_fermi_slope():
    """Initial slope of the neutral-atom screening function, by shooting.
    With t = sqrt(scaled radius) the equations are regular at the nucleus."""
    def rhs(t, y):
        return [2*t*y[1], 2*max(y[0], 0.0)**1.5]

    def crosses(t, y):
        return y[0]

    def turns(t, y):
        return y[1]
    crosses.terminal = turns.terminal = True
    low, high = 1.4, 1.8
    for _ in range(26):
        mid = (low + high) / 2
        sol = solve_ivp(rhs, (0, 20), [1, -mid], rtol=1e-9, atol=1e-11,
                        events=(crosses, turns))
        if len(sol.t_events[0]):
            high = mid
        elif len(sol.t_events[1]):
            low = mid
        else:
            break
    return (low + high) / 2


# Ideal ratio: particle trajectories and quantum sum against the formula.
ideal = (CHARGE["Hf"] / CHARGE["Si"])**2
sigma, sim_fixed, quantum = {}, {}, {}
for el, z2 in CHARGE.items():
    sigma[el] = rutherford(z2, ENERGY, THETA)
    sim_fixed[el] = simulated(head_on_distance(z2, ENERGY), THETA)[0]
    quantum[el] = quantum_cross_section(z2, ENERGY, THETA)
    assert abs(sim_fixed[el] / sigma[el] - 1) < 3e-4
    assert abs(quantum[el] / sigma[el] - 1) < 1e-5
sim_ratio = sim_fixed["Hf"] / sim_fixed["Si"]
quantum_ratio = quantum["Hf"] / quantum["Si"]
assert abs(sim_ratio / ideal - 1) < 3e-4
other = [simulated(head_on_distance(CHARGE[el], 1000.0),
                   math.radians(100))[0] for el in ("Hf", "Si")]
other_ratio = other[0] / other[1]
assert abs(other_ratio / ideal - 1) < 3e-4

# Recoil and screening, each tested against two-particle trajectories.
slope = thomas_fermi_slope()
tf_length = 0.5 * (3*math.pi/4)**(2/3) * BOHR
x, recoil, fraction, shift, screening, full = {}, {}, {}, {}, {}, {}
for el, z2 in CHARGE.items():
    x[el] = ION_MASS / MASS[el]
    distance = head_on_distance(z2, ENERGY)
    recoil[el] = recoil_factor(x[el], THETA)
    fraction[el] = energy_fraction(x[el], THETA)
    moving, kept = simulated(distance, THETA, x[el])
    assert abs(moving / (sigma[el] * recoil[el]) - 1) < 3e-4
    assert abs(kept - fraction[el]) < 1e-4
    assert abs(recoil_factor(x[el], math.pi) - (1 - x[el]**2)**2) < 1e-10
    # Exponential screening with the Thomas-Fermi slope at the nucleus.
    screen = tf_length / z2**(1/3) / slope
    shift[el] = Z1 * z2 * COULOMB / screen
    relative = shift[el] * (1 + x[el]) / ENERGY
    screening[el] = 1 / (1 + relative)
    full[el] = simulated(distance, THETA, x[el], screen)[0]
    assert abs(full[el]/moving - screening[el]) < 0.1*relative + 5e-5
full_ratio = full["Hf"] / full["Si"]
recoil_ratio = ideal * recoil["Hf"] / recoil["Si"]
assert ideal < full_ratio < recoil_ratio

# Hartree-Fock check of the Thomas-Fermi shift for the silicon atom.
atom = gto.M(atom="Si 0 0 0", basis="def2-tzvp", spin=2, verbose=0)
mean_field = scf.UHF(atom).run()
assert mean_field.converged
density = np.asarray(mean_field.make_rdm1()).sum(axis=0)
with atom.with_rinv_origin((0, 0, 0)):
    inverse_r = np.einsum("ij,ji", atom.intor("int1e_rinv"), density)
hf_shift = Z1 * inverse_r * HARTREE
assert 0.7 < hf_shift / shift["Si"] < 1.0

# Thin-film example; these inputs are rough typical values.
areal, charge_uC, solid_msr = 1e16, 10.0, 5.0
hf_density, stopping = 2.8e22, 0.5
ions = charge_uC * 1e-6 / const.e
counts = {el: ions * areal * sigma[el] * 1e-24 * solid_msr * 1e-3
          for el in CHARGE}
thickness = areal / hf_density * 1e7
loss = stopping * thickness
loss_effect = (ENERGY / (ENERGY - loss))**2 - 1
pv = ENERGY * (ENERGY + 2*ION_REST) / (ENERGY + ION_REST)
relativity = (2 * ENERGY / pv)**2 - 1
closest, radii = {}, {}
for el, z2 in CHARGE.items():
    closest[el] = head_on_distance(z2, ENERGY) * (1 + x[el])
    radii[el] = 1.2 * (ION_MASS**(1/3) + MASS[el]**(1/3))
    assert closest[el] > 2 * radii[el]
assert loss_effect < 0.01 and relativity < 0.01

print(f"Ion energy: {ENERGY:.0f} keV")
print(f"Scattering angle: {math.degrees(THETA):.0f} degrees")
print(f"Nuclear charges He, Si, Hf: {Z1}, {CHARGE['Si']}, {CHARGE['Hf']}")
print(f"Ion mass: {ION_MASS:.4f} u")
print(f"e^2/(4 pi eps0): {COULOMB:.2f} keV fm")
print(f"Ideal ratio Hf/Si: {ideal:.3f}")
print(f"Ratio from trajectories, fixed targets: {sim_ratio:.3f}")
print(f"Ratio from quantum partial waves: {quantum_ratio:.3f}")
print(f"Trajectory ratio at 1000 keV, 100 degrees: {other_ratio:.3f}")
for el in ("Si", "Hf"):
    print(f"{el} mass: {MASS[el]:.3f} u; mass ratio x: {x[el]:.4f}")
    print(f"{el} length D: {head_on_distance(CHARGE[el], ENERGY):.2f} fm")
    print(f"{el} ideal cross section: {sigma[el]:.4f} barn/sr")
    print(f"{el} recoil factor: {recoil[el]:.4f}")
    print(f"{el} retained energy fraction K: {fraction[el]:.4f}")
    print(f"{el} detected energy, surface atom: {fraction[el]*ENERGY:.0f} keV")
    print(f"{el} Thomas-Fermi shift U: {shift[el]:.2f} keV")
    print(f"{el} screening factor: {screening[el]:.4f}")
    print(f"{el} closest approach, head-on: {closest[el]:.1f} fm")
    print(f"{el} sum of nuclear radii (rough): {radii[el]:.1f} fm")
    print(f"{el} ideal counts, equal areal density: {counts[el]:.0f}")
    print(f"{el} counting uncertainty: {100/math.sqrt(counts[el]):.1f} %")
print(f"Thomas-Fermi initial slope (magnitude): {slope:.4f}")
print(f"Si Hartree-Fock shift U: {hf_shift:.2f} keV")
print(f"Ratio with recoil only: {recoil_ratio:.2f}")
print(f"Ratio with recoil and screening: {full_ratio:.2f}")
print(f"Change from ideal ratio: {100*(full_ratio/ideal - 1):.1f} %")
print(f"Areal density (rough input): {areal:.1e} atoms/cm2")
print(f"Beam charge (rough input): {charge_uC:.0f} uC")
print(f"Number of singly charged ions: {ions:.3e}")
print(f"Detector solid angle (rough input): {solid_msr:.0f} msr")
print(f"Hf density in film (rough input): {hf_density:.1e} atoms/cm3")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Stopping power (rough input): {stopping:.1f} keV/nm")
print(f"Energy loss on the way in: {loss:.1f} keV")
print(f"Rise of Si cross section below film: {100*loss_effect:.2f} %")
print(f"Relativistic rise, common to both: {100*relativity:.3f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Ion energy: 2000 keV
Scattering angle: 170 degrees
Nuclear charges He, Si, Hf: 2, 14, 72
Ion mass: 4.0015 u
e^2/(4 pi eps0): 1439.96 keV fm
Ideal ratio Hf/Si: 26.449
Ratio from trajectories, fixed targets: 26.449
Ratio from quantum partial waves: 26.449
Trajectory ratio at 1000 keV, 100 degrees: 26.449
Si mass: 28.085 u; mass ratio x: 0.1425
Si length D: 20.16 fm
Si ideal cross section: 0.2579 barn/sr
Si recoil factor: 0.9604
Si retained energy fraction K: 0.5658
Si detected energy, surface atom: 1132 keV
Si Thomas-Fermi shift U: 3.29 keV
Si screening factor: 0.9981
Si closest approach, head-on: 23.0 fm
Si sum of nuclear radii (rough): 5.6 fm
Si ideal counts, equal areal density: 805
Si counting uncertainty: 3.5 %
Hf mass: 178.490 u; mass ratio x: 0.0224
Hf length D: 103.68 fm
Hf ideal cross section: 6.8214 barn/sr
Hf recoil factor: 0.9990
Hf retained energy fraction K: 0.9148
Hf detected energy, surface atom: 1830 keV
Hf Thomas-Fermi shift U: 29.24 keV
Hf screening factor: 0.9853
Hf closest approach, head-on: 106.0 fm
Hf sum of nuclear radii (rough): 8.7 fm
Hf ideal counts, equal areal density: 21288
Hf counting uncertainty: 0.7 %
Thomas-Fermi initial slope (magnitude): 1.5881
Si Hartree-Fock shift U: 2.68 keV
Ratio with recoil only: 27.51
Ratio with recoil and screening: 27.15
Change from ideal ratio: 2.7 %
Areal density (rough input): 1.0e+16 atoms/cm2
Beam charge (rough input): 10 uC
Number of singly charged ions: 6.242e+13
Detector solid angle (rough input): 5 msr
Hf density in film (rough input): 2.8e+22 atoms/cm3
Film thickness: 3.6 nm
Stopping power (rough input): 0.5 keV/nm
Energy loss on the way in: 1.8 keV
Rise of Si cross section below film: 0.18 %
Relativistic rise, common to both: 0.054 %
ALL CHECKS PASSED
```
